# Logarithmic derivatives, enclosed charge and norm-conserving pseudopotentials for hafnium: a program that tests the result

```python
"""Energy derivative of a radial logarithmic derivative and enclosed charge.

Result under test (Hartree atomic units), D = u'/u at radius R:
    dD/dE = -(2/u(R)^2) * integral_0^R u^2 dr            (Schroedinger)
    d(F/P)/dE = -(2/P(R)^2) * integral_0^R (P^2 + F^2/(4c^2)) dr   (Dirac)
P is the large radial component, F = 2c times the small one, kappa the Dirac
quantum number.  Consequence: a pseudopotential matching D and the enclosed
charge at one energy has an error in D of second order in energy, apart from
a residue of order 1/c^2.  Tested on a self-consistent Dirac-LDA hafnium atom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erf, spherical_jn, spherical_yn
from pyscf.dft import libxc

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
LIGHT = 1.0 / const.fine_structure
Z = 72
NUCLEAR_RMS = 5.3e-15 / BOHR_M      # rough size of the nucleus

# ---------- self-consistent atom in a kinetically balanced Gaussian basis
x = np.linspace(np.log(1e-6), np.log(60.0), 2000)
r = np.exp(x)
weight = r * (x[1] - x[0])
v_nuc = -Z * erf(r * np.sqrt(1.5) / NUCLEAR_RMS) / r

# occupations by kappa, lowest shell first; open 5d shell averaged
NEUTRAL = {-1: [2] * 6, 1: [2] * 4, -2: [4] * 4, 2: [4, 4, 0.8],
           -3: [6, 6, 1.2], 3: [6], -4: [8]}
ION = dict(NEUTRAL)
ION[-1] = [2] * 5 + [0]


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


def v_xc(rho):
    """Slater exchange plus Perdew-Wang correlation, unpolarised."""
    rho = np.maximum(rho, 1e-30)
    rs = (3 / (4 * np.pi * rho)) ** (1 / 3)
    a, a1 = 0.0310907, 0.21370
    b1, b2, b3, b4 = 7.5957, 3.5876, 1.6382, 0.49294
    s = np.sqrt(rs)
    den = 2 * a * (b1 * s + b2 * rs + b3 * rs * s + b4 * rs**2)
    dden = 2 * a * (b1 / (2 * s) + b2 + 1.5 * b3 * s + 2 * b4 * rs)
    log = np.log1p(1 / den)
    ec = -2 * a * (1 + a1 * rs) * log
    dec = -2 * a * a1 * log + 2 * a * (1 + a1 * rs) * dden / (den * (den + 1))
    return -(3 * rho / np.pi) ** (1 / 3) + ec - rs * dec / 3


rho_test = np.array([1e-3, 1e-2, 0.1, 1.0, 10.0])
v_lib = np.asarray(libxc.eval_xc("lda,pw", rho_test, spin=0, deriv=1)[1][0])
assert np.allclose(v_xc(rho_test), v_lib.ravel(), atol=2e-5)


def make_basis(c):
    basis = {}
    for kappa in NEUTRAL:
        l = orbital_l(kappa)
        size = 34 if l < 2 else 26
        expo = (0.006 * 1.9 ** np.arange(size))[:, None]
        g = r ** (l + 1) * np.exp(-expo * r**2)
        g /= np.sqrt((g**2 * weight).sum(1))[:, None]
        f = ((l + 1 + kappa) / r - 2 * expo * r) * g / (2 * c)
        fn = f / np.sqrt((f**2 * weight).sum(1))[:, None]
        overlap = np.zeros((2 * size, 2 * size))
        overlap[:size, :size] = (g * weight) @ g.T
        overlap[size:, size:] = (fn * weight) @ fn.T
        coupling = 2 * c**2 * (fn * weight) @ f.T
        basis[kappa] = (size, g, fn, overlap, coupling)
    return basis


def solve_atom(occupations, v_start, c):
    """Returns the self-consistent potential, levels and electron count."""
    basis = make_basis(c)
    rv = r * v_start
    inputs, residuals = [], []
    for iteration in range(150):
        wv = weight * rv / r
        radial = np.zeros_like(r)
        levels = {}
        for kappa, occ in occupations.items():
            n, g, fn, overlap, coupling = basis[kappa]
            ham = np.zeros_like(overlap)
            ham[:n, :n] = (g * wv) @ g.T
            ham[n:, n:] = (fn * wv) @ fn.T - 2 * c**2 * overlap[n:, n:]
            ham[n:, :n] = coupling
            ham[:n, n:] = coupling.T
            e, vec = eigh(ham, overlap, subset_by_index=[n, n + len(occ) - 1])
            levels[kappa] = e
            large, small = vec[:n].T @ g, vec[n:].T @ fn
            radial += np.array(occ, float) @ (large**2 + small**2)
        inner = CubicSpline(x, radial * r).antiderivative()(x)
        outer = CubicSpline(x, radial).antiderivative()(x)
        hartree = inner / r + outer[-1] - outer
        rho = radial / (4 * np.pi * r**2)
        res = r * (v_nuc + hartree + v_xc(rho)) - rv
        if np.abs(res).max() < 3e-6:
            return rv / r, levels, inner[-1]
        inputs, residuals = (inputs + [rv])[-6:], (residuals + [res])[-6:]
        step = 0.2 * res
        if iteration >= 8:          # Anderson acceleration
            dx, df = np.diff(inputs, axis=0).T, np.diff(residuals, axis=0).T
            gamma = np.linalg.lstsq(df, res, rcond=1e-8)[0]
            step = step - (dx + 0.2 * df) @ gamma
        rv = rv + step
    raise AssertionError("self-consistency not reached")


screen = (1 + 0.53625 * r * Z ** (1 / 3) / 0.8853) ** -2
v_atom, levels, electrons = solve_atom(
    NEUTRAL, v_nuc * ((Z - 1) * screen + 1) / Z, LIGHT)
assert abs(electrons - Z) < 1e-4
v_ion, levels_ion, _ = solve_atom(ION, v_atom, LIGHT)
_, levels_slow, _ = solve_atom(NEUTRAL, v_atom, 10 * LIGHT)

rv_spline = CubicSpline(x, r * v_atom)
rdv_spline = CubicSpline(x, r * (v_ion - v_atom))


def potential(radius):
    return rv_spline(np.log(radius)) / radius


# ---------- direct integration, all energies at once
def half_grid(r_start, r_end, steps=4000):
    return np.exp(np.linspace(np.log(r_start), np.log(r_end), 2 * steps + 1))


def march(rad, v, energies, kappa, inv_c2, start=None):
    """Runge-Kutta in ln r; inv_c2 = 0 gives the Schroedinger equation."""
    energies = np.atleast_1d(energies)
    h = 2 * np.log(rad[1] / rad[0])
    kin = energies[None, :] - v[:, None]
    up = rad[:, None] * (1 + inv_c2 * kin / 2)
    down = -2 * rad[:, None] * kin
    l = orbital_l(kappa)
    p = np.ones(len(energies))
    if start is not None:
        f = np.array(start, float)
    elif kappa < 0:
        f = -2 * kin[0] * rad[0] / (2 * l + 3)
    else:
        f = (2 * l + 1) / up[0]
    ps, fs = [p], [f]
    for i in range(0, len(rad) - 2, 2):
        a1, b1 = -kappa * p + up[i] * f, kappa * f + down[i] * p
        pm, fm = p + h / 2 * a1, f + h / 2 * b1
        a2, b2 = -kappa * pm + up[i+1] * fm, kappa * fm + down[i+1] * pm
        pm, fm = p + h / 2 * a2, f + h / 2 * b2
        a3, b3 = -kappa * pm + up[i+1] * fm, kappa * fm + down[i+1] * pm
        pm, fm = p + h * a3, f + h * b3
        a4, b4 = -kappa * pm + up[i+2] * fm, kappa * fm + down[i+2] * pm
        p = p + h / 6 * (a1 + 2 * a2 + 2 * a3 + a4)
        f = f + h / 6 * (b1 + 2 * b2 + 2 * b3 + b4)
        ps.append(p)
        fs.append(f)
    return np.array(ps), np.array(fs)


def shooting_level(kappa, guess):
    """Level from the zero of P at 25 bohr, in the potential of the basis run."""
    rad = half_grid(1e-6, 25.0)
    trial = guess + np.array([-1e-3, 1e-3])
    end = march(rad, potential(rad), trial, kappa, LIGHT**-2)[0][-1]
    assert end[0] * end[1] < 0
    return trial[0] - end[0] * (trial[1] - trial[0]) / (end[1] - end[0])


FD = 0.003
WINDOW_EV = np.array([-5.0, -2.0, -1.0, -0.5, 0.5, 1.0, 2.0, 5.0])
SCATTER_EV = 1.0
EXCESS = 1.2


def derivative(d):
    return (d[0] - 8 * d[1] + 8 * d[2] - d[3]) / (12 * FD)


def study(kappa, e_ref, rc):
    l, a = orbital_l(kappa), LIGHT**-2
    offsets = np.concatenate([FD * np.array([-2, -1, 1, 2]), [0.0],
                              WINDOW_EV / HARTREE_EV,
                              [SCATTER_EV / HARTREE_EV - e_ref]])
    energies = e_ref + offsets
    rad = half_grid(1e-6, rc)
    nodes = rad[::2]
    v = potential(rad)
    p, f = march(rad, v, energies, kappa, a)
    ratio = f[-1] / p[-1]
    d_ae = -kappa / rc + ratio * (1 + a * (energies - v[-1]) / 2)
    rho_ae = (p[:, 4]**2 + a * f[:, 4]**2 / 4) / p[-1, 4]**2
    q_ae = simpson(rho_ae * nodes, x=np.log(nodes))
    small_share = simpson(a * f[:, 4]**2 / 4 / p[-1, 4]**2 * nodes,
                          x=np.log(nodes)) / q_ae
    # Dirac identity: finite difference in energy against enclosed charge
    assert abs(derivative(ratio) / (-2 * q_ae) - 1) < 1e-5

    # pseudo-orbital r^(l+1) exp(poly), scaled to one at rc
    d0 = d_ae[4]
    p1 = d0 - (l + 1) / rc
    p2 = l*(l+1)/rc**2 + 2*(v[-1] - e_ref) - d0**2 + (l+1)/rc**2
    b1 = p1 * rc / 2
    b2 = (p2 * rc**2 - 2 * b1) / 8
    xg, wg = np.polynomial.legendre.leggauss(80)
    rg, wg = rc * (xg + 1) / 2, wg * rc / 2

    def pseudo_charge(lam):
        t = (rg / rc)**2 - 1
        u = (rg / rc)**(l + 1) * np.exp(b1 * t + b2 * t**2 - lam * t**3)
        return wg @ u**2

    def pseudo_potential(lam):
        t = (rad / rc)**2 - 1
        slope = b1 + 2 * b2 * t - 3 * lam * t**2
        bend = 2 * b2 - 6 * lam * t
        dp = slope * 2 * rad / rc**2
        ddp = slope * 2 / rc**2 + bend * 4 * rad**2 / rc**4
        return e_ref + (l + 1) * dp / rad + (ddp + dp**2) / 2

    out = dict(rc=rc, d0=d0, q=q_ae, small=small_share, e_ref=e_ref,
               slope_ae=derivative(d_ae))
    residue = (-a * (e_ref - v[-1]) * q_ae + a * ratio[4] / 2)
    out["residue"] = residue
    for name, target in (("nc", q_ae), ("ctl", EXCESS * q_ae)):
        lam = brentq(lambda s: pseudo_charge(s) - target, -30, 30, xtol=1e-13)
        v_ps = pseudo_potential(lam)
        assert abs(v_ps[-1] - v[-1]) < 1e-8
        pp, fp = march(rad, v_ps, energies, kappa, 0.0)
        d_ps = -kappa / rc + fp[-1] / pp[-1]
        rho_ps = (pp[:, 4] / pp[-1, 4])**2
        q_ps = simpson(rho_ps * nodes, x=np.log(nodes))
        assert abs(d_ps[4] - d0) < 1e-6 and abs(q_ps / target - 1) < 1e-6
        slope = derivative(d_ps)
        assert abs(slope / (-2 * q_ps) - 1) < 1e-5
        # slope error: charge mismatch minus the relativistic residue
        predicted = -2 * (target - q_ae) - residue
        assert abs(slope - out["slope_ae"] - predicted) < 2e-6 * max(
            1, abs(slope))
        err = d_ps - d_ae
        out[name] = dict(lam=lam, slope=slope, v0=v_ps[0], q=q_ps,
                         err_ev=err[5:13] / (-2 * q_ae) * HARTREE_EV,
                         order=np.log2(abs(err[10] / err[9])))

        # phase shifts from the common potential beyond rc
        e_s = energies[-1]
        k = np.sqrt(2 * e_s)
        far = half_grid(rc, 50.0, 2000)
        pair = np.array([d_ae[-1], d_ps[-1]])
        po, fo = march(far, potential(far), [e_s, e_s], kappa, 0.0,
                       pair + kappa / rc)
        u, du = po[-1], fo[-1] - kappa * po[-1] / far[-1]
        z = k * far[-1]
        j, y = spherical_jn(l, z), spherical_yn(l, z)
        s, c = z * j, -z * y
        ds = k * (j + z * spherical_jn(l, z, derivative=True))
        dc = -k * (y + z * spherical_yn(l, z, derivative=True))
        cos_part, sin_part = (du * c - u * dc) / k, (ds * u - s * du) / k
        eta = np.arctan2(sin_part, cos_part)
        amp = np.hypot(sin_part, cos_part)
        rule = -(pair[1] - pair[0]) / (k * amp[0] * amp[1])
        assert abs(np.sin(eta[1] - eta[0]) - rule) < 1e-6
        out[name]["phase"] = np.arcsin(np.sin(eta[1] - eta[0]))

        if name == "nc":            # response to a changed potential
            dv = rdv_spline(np.log(rad)) / rad
            eps = 1e-3
            for vv, inv, rho in ((v, a, rho_ae), (v_ps, 0.0, rho_ps)):
                y2 = []
                for sign in (1, -1):
                    pq, fq = march(rad, vv + sign*eps*dv, e_ref, kappa, inv)
                    y2.append(fq[-1, 0] / pq[-1, 0])
                direct = (y2[0] - y2[1]) / (2 * eps)
                first = 2 * simpson(rho * dv[::2] * nodes, x=np.log(nodes))
                assert abs(direct / first - 1) < 1e-4
            lnr = np.log(nodes)
            out["dv_mean"] = simpson(rho_ae*dv[::2]*nodes, x=lnr) / q_ae
            out["dv_err"] = simpson((rho_ae - rho_ps)*dv[::2]*nodes,
                                    x=lnr) / q_ae
    return out


e_5d = shooting_level(2, levels[2][2])
e_6s = shooting_level(-1, levels[-1][5])
assert abs(e_5d - levels[2][2]) < 1e-4
assert abs(e_6s - levels[-1][5]) < 1e-4
d_channel = study(2, e_5d, 2.0)
s_channel = study(-1, e_6s, 2.6)

# conserved charge: quadratic error; wrong charge: linear error
assert abs(d_channel["nc"]["order"] - 2) < 0.35
assert abs(d_channel["ctl"]["order"] - 1) < 0.35

print(f"Hf atom, Dirac LDA: electrons = {electrons:.5f}")
print(f"speed of light = {LIGHT:.4f} a.u.")
print(f"5d3/2 level, shooting = {e_5d:.5f} Ha = {e_5d*HARTREE_EV:.3f} eV")
print(f"5d3/2 level, basis = {levels[2][2]:.5f} Ha")
print(f"6s1/2 level, shooting = {e_6s:.5f} Ha = {e_6s*HARTREE_EV:.3f} eV")
for label, ch in (("5d3/2", d_channel), ("6s1/2", s_channel)):
    nc, ctl = ch["nc"], ch["ctl"]
    print(f"--- {label}: r_c = {ch['rc']:.1f} bohr")
    print(f"D at r_c = {ch['d0']:.5f} 1/bohr")
    print(f"charge/P(r_c)^2, all-electron = {ch['q']:.6f} bohr")
    print(f"small-component share of charge = {ch['small']:.2e}")
    print(f"dD/dE all-electron = {ch['slope_ae']:.6f} 1/(bohr Ha)")
    print(f"dD/dE norm-conserving = {nc['slope']:.6f} 1/(bohr Ha)")
    print(f"dD/dE control (charge x {EXCESS}) = {ctl['slope']:.6f} 1/(bohr Ha)")
    print(f"relativistic residue = {ch['residue']:.2e} 1/(bohr Ha)")
    print(f"lambda: conserving {nc['lam']:.4f}, control {ctl['lam']:.4f}")
    print(f"V_ps(0), conserving = {nc['v0']:.4f} Ha")
    print("offset (eV): D error / slope at zero offset, conserving, control (meV)")
    for off, e1, e2 in zip(WINDOW_EV, nc["err_ev"], ctl["err_ev"]):
        print(f"  {off:+.1f}: {1000*e1:+.3f}, {1000*e2:+.2f}")
    print(f"error order 0.5 to 1 eV: {nc['order']:.3f}, {ctl['order']:.3f}")
    print(f"phase error at +{SCATTER_EV} eV: {nc['phase']:+.5f}, "
          f"{ctl['phase']:+.5f} rad")
    print(f"6s removal: mean potential shift = "
          f"{ch['dv_mean']*HARTREE_EV:.3f} eV")
    print(f"6s removal: first-order error for a shared potential shift = "
          f"{1000*ch['dv_err']*HARTREE_EV:.2f} meV")
print("--- size of relativistic effects")
print(f"5d spin-orbit splitting = "
      f"{(levels[-3][2]-levels[2][2])*HARTREE_EV:.3f} eV")
print(f"5d3/2 shift if c is 10 times larger = "
      f"{(levels_slow[2][2]-levels[2][2])*HARTREE_EV:.3f} eV")
print(f"6s shift if c is 10 times larger = "
      f"{(levels_slow[-1][5]-levels[-1][5])*HARTREE_EV:.3f} eV")
print("every check passed")
```

Printed output:

```
Hf atom, Dirac LDA: electrons = 72.00000
speed of light = 137.0360 a.u.
5d3/2 level, shooting = -0.11589 Ha = -3.154 eV
5d3/2 level, basis = -0.11594 Ha
6s1/2 level, shooting = -0.19329 Ha = -5.260 eV
--- 5d3/2: r_c = 2.0 bohr
D at r_c = -0.20828 1/bohr
charge/P(r_c)^2, all-electron = 1.046747 bohr
small-component share of charge = 2.00e-04
dD/dE all-electron = -2.093524 1/(bohr Ha)
dD/dE norm-conserving = -2.093493 1/(bohr Ha)
dD/dE control (charge x 1.2) = -2.512192 1/(bohr Ha)
relativistic residue = -3.11e-05 1/(bohr Ha)
lambda: conserving 0.2853, control 0.8151
V_ps(0), conserving = -6.6845 Ha
offset (eV): D error / slope at zero offset, conserving, control (meV)
  -5.0: +4.874, -700.53
  -2.0: +0.975, -344.50
  -1.0: +0.269, -185.36
  -0.5: +0.073, -96.24
  +0.5: +0.064, +103.97
  +1.0: +0.281, +216.35
  +2.0: +1.251, +469.48
  +5.0: +10.215, +1529.60
error order 0.5 to 1 eV: 2.140, 1.057
phase error at +1.0 eV: +0.00029, +0.04908 rad
6s removal: mean potential shift = -15.269 eV
6s removal: first-order error for a shared potential shift = -0.42 meV
--- 6s1/2: r_c = 2.6 bohr
D at r_c = 0.17310 1/bohr
charge/P(r_c)^2, all-electron = 0.726298 bohr
small-component share of charge = 1.46e-04
dD/dE all-electron = -1.452616 1/(bohr Ha)
dD/dE norm-conserving = -1.452596 1/(bohr Ha)
dD/dE control (charge x 1.2) = -1.743115 1/(bohr Ha)
relativistic residue = -2.00e-05 1/(bohr Ha)
lambda: conserving -0.8854, control -0.0322
V_ps(0), conserving = 1.2708 Ha
offset (eV): D error / slope at zero offset, conserving, control (meV)
  -5.0: +51.535, -646.62
  -2.0: +9.508, -334.35
  -1.0: +2.506, -182.67
  -0.5: +0.646, -95.54
  +0.5: +0.667, +104.71
  +1.0: +2.757, +219.40
  +2.0: +11.693, +482.56
  +5.0: +87.610, +1632.05
error order 0.5 to 1 eV: 2.047, 1.067
phase error at +1.0 eV: +0.00670, +0.10088 rad
6s removal: mean potential shift = -14.815 eV
6s removal: first-order error for a shared potential shift = 12.04 meV
--- size of relativistic effects
5d spin-orbit splitting = 0.456 eV
5d3/2 shift if c is 10 times larger = -0.750 eV
6s shift if c is 10 times larger = 0.724 eV
every check passed
```
